# Thermal reversal of a thin magnetic wire from its free end: a numerical check

```python
"""Reversal of a long thin uniaxial magnetic wire with free ends.

Result under test: at zero field the barrier tends to 4 S sqrt(A K), half the
cost 8 S sqrt(A K) of creating and separating a wall pair inside the wire.
S: cross-section, A: exchange stiffness, K: anisotropy including local shape
term, delta = sqrt(A/K). theta: angle from the easy axis along the wire.
Tests use length unit delta and energy unit S sqrt(A K).
h = Ms B/(2 K) is the reduced field opposing the initial magnetization.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigvalsh_tridiagonal
from scipy.optimize import minimize, brentq
from scipy.special import ellipkm1, ellipe, i1, k1, k0

rng = np.random.default_rng(7)


def node_weights(n, dx):
    w = np.full(n, dx)
    w[[0, -1]] *= 0.5
    return w


def line_energy(theta, dx, h=0.0):
    w = node_weights(len(theta), dx)
    local = np.sin(theta)**2 - 2*h*(1 - np.cos(theta))
    return np.sum(np.diff(theta)**2)/dx + np.sum(w*local)


def line_hessian(theta, dx, h=0.0):
    w = node_weights(len(theta), dx)
    diag = np.full(len(theta), 4/dx)
    diag[[0, -1]] = 2/dx
    diag += w*(2*np.cos(2*theta) - 2*h*np.cos(theta))
    return diag, np.full(len(theta) - 1, -2/dx)


def solve_tridiagonal(diag, off, rhs):
    bands = np.zeros((3, len(diag)))
    bands[0, 1:], bands[1], bands[2, :-1] = off, diag, off
    return solve_banded((1, 1), bands, rhs)


def stationary_state(theta, dx, h=0.0):
    """Newton search for a stationary state with free ends."""
    theta = theta.copy()
    w = node_weights(len(theta), dx)
    for _ in range(40):
        slope = 2*np.diff(theta)/dx
        grad = w*(np.sin(2*theta) - 2*h*np.sin(theta))
        grad[:-1] -= slope
        grad[1:] += slope
        step = solve_tridiagonal(*line_hessian(theta, dx, h), grad)
        theta -= step
        if np.max(np.abs(step)) < 1e-9:
            return theta
    raise AssertionError("Newton search did not converge")


def negative_modes(theta, dx, h=0.0):
    return int(np.sum(eigvalsh_tridiagonal(*line_hessian(theta, dx, h)) < 0))


def texture_energy(v, dx, ring, penalty):
    """Energy and gradient of a 3D texture; penalty acts on mean m_z."""
    v = v.reshape(-1, 3)
    norm = np.linalg.norm(v, axis=1, keepdims=True)
    m = v/norm
    w = np.full(len(m), dx) if ring else node_weights(len(m), dx)
    mean = np.sum(w*m[:, 2])/np.sum(w)
    grad = np.zeros_like(m)
    if ring:
        d = np.roll(m, -1, axis=0) - m
        grad += 2*(np.roll(d, 1, axis=0) - d)/dx
    else:
        d = np.diff(m, axis=0)
        grad[:-1] -= 2*d/dx
        grad[1:] += 2*d/dx
    energy = np.sum(d**2)/dx + np.sum(w*(1 - m[:, 2]**2)) + penalty*mean**2
    grad[:, 2] += -2*w*m[:, 2] + 2*penalty*mean*w/np.sum(w)
    grad = (grad - m*np.sum(m*grad, axis=1, keepdims=True))/norm
    return energy, grad.ravel()


def random_texture(n, ring):
    t = np.arange(n)/(n if ring else n - 1)
    v = 0.1*rng.normal(size=3)*np.ones((n, 3))
    for mode in (1, 2):
        for c in range(3):
            phase = rng.uniform(0, 2*np.pi) if ring else 0.0
            arg = (2 if ring else 1)*np.pi*mode*t + phase
            v[:, c] += rng.normal()/mode*np.cos(arg)
    return v + 1e-3*rng.normal(size=(n, 3))


def lowest_zero_mean_energy(n, dx, ring):
    found = []
    for _ in range(12):
        res = minimize(texture_energy, random_texture(n, ring).ravel(),
                       args=(dx, ring, 40.0), jac=True, method="L-BFGS-B",
                       options={"maxiter": 1500, "maxfun": 2000,
                                "ftol": 1e-11, "gtol": 1e-6})
        found.append(res.fun)
    return min(found)


def saddle_energy(length):
    """Elliptic-integral energy of the central-wall saddle, length > pi."""
    log_m1 = brentq(lambda s: 2*ellipkm1(np.exp(s)) - length,
                    -length - 5, 0.0, xtol=1e-13)
    m1 = np.exp(log_m1)
    return 4*ellipe(1 - m1) - 2*m1*ellipkm1(m1)


def field_factor(h):
    """Barrier in a field divided by its zero-field limit."""
    return np.sqrt(1 - h) - h*np.arccosh(1/np.sqrt(h))


# Lower bound by the variation of m_z, for random three-dimensional textures
for _ in range(100):
    v = random_texture(2001, False)
    # smooth textures only: remove the site noise by a running average
    v = np.array([np.convolve(v[:, c], np.ones(101)/101, "valid")
                  for c in range(3)]).T
    mz = v[:, 2]/np.linalg.norm(v, axis=1)
    e_texture = texture_energy(v.ravel(), 0.005, False, 0.0)[0]
    assert e_texture >= 2*np.sum(np.abs(np.diff(mz)))*(1 - 1e-3)

# Lowest textures with zero mean m_z: open wire and ring of twice the length
e_open = lowest_zero_mean_energy(97, 0.125, False)
e_ring = lowest_zero_mean_energy(192, 0.125, True)
# the lattice spacing 0.125 delta causes errors of about one part in 1000
assert abs(e_open/4 - 1) < 3e-3
assert abs(e_ring/8 - 1) < 3e-3

# Energies along the sliding-wall and wall-pair paths
dx = 0.005
x = np.arange(0, 2401)*dx
for X in (-3.0, 0.0, 1.0, 6.0, 11.5):
    e = line_energy(2*np.arctan(np.exp(-(x - X))), dx)
    assert abs(e - 2*(np.tanh(X) + np.tanh(12 - X))) < 1e-3
x = np.arange(-4000, 4001)*dx
for X in (-3.0, 0.0, 1.0, 6.0):
    e = line_energy(2*np.arctan(np.exp(-(np.abs(x) - X))), dx)
    assert abs(e - 4*(1 + np.tanh(X))) < 1e-3

# Finite-wire saddle against elliptic formula, with one unstable mode
saddle_checks = []
for length in (5.0, 8.0):
    x = np.linspace(-length/2, length/2, 1201)
    dx = x[1] - x[0]
    th = stationary_state(2*np.arctan(np.exp(-x)), dx)
    e_num = line_energy(th, dx)
    assert abs(e_num - saddle_energy(length)) < 1e-4
    assert negative_modes(th, dx) == 1
    saddle_checks.append((length, e_num, saddle_energy(length)))
assert abs((4 - saddle_energy(14.0))/(16*np.exp(-14.0)) - 1) < 0.01

# Uniform rotation stops being the saddle at length pi
for length, count in ((3.0, 1), (3.3, 2)):
    flat = np.full(801, np.pi/2)
    assert negative_modes(flat, length/800) == count
    assert abs(line_energy(flat, length/800) - length) < 1e-9

# Nucleus in an opposing field: free end and interior
for h in (0.01, 0.1, 0.4):
    def nucleus(s):
        c = np.sqrt(h/(1 - h))*np.cosh(np.sqrt(1 - h)*s)
        return 2*np.arctan(1/c)
    x = np.linspace(0, 25, 2501)
    th = stationary_state(nucleus(x)*1.002, 0.01, h)
    e_end = line_energy(th, 0.01, h)
    assert np.max(np.abs(th - nucleus(x))) < 5e-3
    assert abs(e_end - 4*field_factor(h)) < 1e-3
    assert negative_modes(th, 0.01, h) == 1
    x = np.linspace(-25, 25, 5001)
    e_in = line_energy(nucleus(x), 0.01, h)
    assert abs(e_in - 8*field_factor(h)) < 1e-3
    if h == 0.1:
        field_check = (e_end, e_in)
assert abs(field_factor(1e-8) - 1) < 1e-6

# Thermal tilt per transverse component in units kT/(S sqrt(A K))
zero = np.zeros(1201)
source = np.zeros(1201)
source[600] = 1.0
tilt_unit = solve_tridiagonal(*line_hessian(zero, 0.025), source)[600]
assert abs(tilt_unit - 0.25) < 1e-3


# Section-averaged demagnetizing factors of a modulated round wire, a = k R
def n_axial(a):
    return 1 - 2*i1(a)*k1(a)


for a in (0.3, 1.0, 2.5):
    # r: distance between two random points of a disc of unit radius
    def disc_pairs(r):
        p = 4*r/np.pi*(np.arccos(r/2) - r/2*np.sqrt(1 - r*r/4))
        return p*k0(a*r)
    direct = a*a*np.pi/(2*np.pi)*quad(disc_pairs, 0, 2)[0]
    assert abs(direct - n_axial(a)) < 1e-5
    side = quad(lambda s: np.cos(s)*k0(2*a*np.sin(s/2)), 0, np.pi)[0]/np.pi
    assert abs(side - 0.5*(1 - n_axial(a))) < 1e-5
# Fourier transforms of the wall profile
q = 0.7
ft_z = 2*quad(lambda s: np.cos(q*s)/np.cosh(s)**2, 0, 30)[0]
ft_t = 2*quad(lambda s: np.cos(q*s)/np.cosh(s), 0, 40)[0]
assert abs(ft_z - np.pi*q/np.sinh(np.pi*q/2)) < 1e-7
assert abs(ft_t - np.pi/np.cosh(np.pi*q/2)) < 1e-7

# Worked example: rough values in the regime of thin cobalt nanowires
R, L, A, K_crystal, Ms, T = 2e-9, 100e-9, 20e-12, 0.45e6, 1.4e6, 300.0
attempt_rate, B_stray = 1e9, 0.010
mu0, eV, kT = const.mu_0, const.e, const.k*T
S = np.pi*R**2
K_shape = mu0*Ms**2/4
K = K_crystal + K_shape
delta = np.sqrt(A/K)
unit = S*np.sqrt(A*K)
E_end, E_pair = 4*unit, 8*unit
E_finite = unit*saddle_energy(L/delta)
year = const.year

# Non-local magnetostatic energy of one wall, profile held fixed
wall_integral = quad(lambda u: np.pi*n_axial(u*R/delta)
                     * (1/np.sinh(np.pi*u/2)**2
                        - 0.5/np.cosh(np.pi*u/2)**2), 1e-4, 12, limit=200)[0]
dE_wall = 0.5*mu0*Ms**2*S*delta*wall_integral


# Magnetic point charges at ends and wall, relative to the uniform state
def charge_energy(charges, places):
    total = 0.0
    for i in range(len(charges)):
        for j in range(i):
            total += charges[i]*charges[j]/abs(places[i] - places[j])
    return mu0*(Ms*S)**2/(4*np.pi)*total


positions = np.linspace(0.1*L, 0.9*L, 81)
dE_charges = (max(charge_energy((1, -2, 1), (0, p, L)) for p in positions)
              - charge_energy((-1, 1), (0, L)))
E_corrected = E_finite + dE_wall + dE_charges
h_stray = Ms*B_stray/(2*K)
tilt_square = tilt_unit*kT/unit
gamma = const.e/const.m_e
T_tunnel = const.hbar*gamma*2*K/Ms/(2*np.pi*const.k)
E_shift = 4*S*np.sqrt(0.9*A*0.9*K) - E_end

print("TESTS, energies in units of S sqrt(AK)")
print(f"lowest zero-mean texture, open wire 12 delta: {e_open:.4f}")
print(f"lowest zero-mean texture, ring 24 delta: {e_ring:.4f}")
for length, e_num, e_formula in saddle_checks:
    print(f"saddle at L = {length:.0f} delta: numerical {e_num:.5f}, "
          f"elliptic {e_formula:.5f}")
print(f"field h = 0.1: end {field_check[0]:.4f}, "
      f"interior {field_check[1]:.4f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"radius: {R*1e9:.1f} nm; length: {L*1e9:.0f} nm")
print(f"exchange stiffness A: {A*1e12:.0f} pJ/m")
print(f"crystal anisotropy: {K_crystal/1e6:.2f} MJ/m^3")
print(f"magnetization Ms: {Ms/1e6:.2f} MA/m")
print(f"temperature: {T:.0f} K; attempt rate: {attempt_rate/1e9:.0f} GHz")
print("EXAMPLE RESULTS (shape anisotropy treated as local)")
print(f"cross-section S: {S*1e18:.2f} nm^2")
print(f"shape anisotropy: {K_shape/1e6:.3f} MJ/m^3")
print(f"total anisotropy K: {K/1e6:.3f} MJ/m^3")
print(f"wall parameter delta: {delta*1e9:.2f} nm")
print(f"shortest length for the wall saddle: {np.pi*delta*1e9:.1f} nm")
print(f"length ratio L/delta: {L/delta:.1f}")
print(f"sqrt(AK): {np.sqrt(A*K)*1e3:.3f} mJ/m^2")
print(f"end barrier: {E_end*1e19:.3f} e-19 J = {E_end/eV:.3f} eV")
print(f"interior pair barrier: {E_pair/eV:.3f} eV")
print(f"relative finite-length lowering: {1 - E_finite/E_end:.1e}")
print(f"thermal energy kT: {kT/eV*1e3:.2f} meV")
print(f"end barrier / kT: {E_end/kT:.1f}")
print(f"interior barrier / kT: {E_pair/kT:.1f}")
print(f"Boltzmann factor ratio interior/end: {np.exp(-(E_pair-E_end)/kT):.1e}")
print(f"rough retention time: {np.exp(E_end/kT)/attempt_rate/year:.1e} years")
print("NEGLECTED EFFECTS")
print(f"exchange length: {np.sqrt(2*A/(mu0*Ms**2))*1e9:.2f} nm")
print(f"non-local wall magnetostatics: {dE_wall/eV:+.4f} eV")
print(f"net change in wall and end charge interactions: {dE_charges/eV:+.4f} eV")
print(f"barrier with these two: {E_corrected/eV:.3f} eV "
      f"= {E_corrected/kT:.1f} kT")
print(f"stray field: {B_stray*1e3:.0f} mT, h = {h_stray:.5f}")
print(f"barrier change by opposing stray field, local shape term: "
      f"{E_end*(field_factor(h_stray)-1)/eV:+.4f} eV")
print(f"mid-wire mean-square tilt per component, section-uniform modes: {tilt_square:.4f} rad^2")
print(f"barrier change if A and K are 10 % lower: {E_shift/eV:+.3f} eV "
      f"= {E_shift/kT:+.1f} kT")
print(f"precession quantum in the well over two pi k: {T_tunnel:.2f} K")
print("all tests passed")
```

Running it gives:

```
TESTS, energies in units of S sqrt(AK)
lowest zero-mean texture, open wire 12 delta: 3.9973
lowest zero-mean texture, ring 24 delta: 7.9946
saddle at L = 5 delta: numerical 3.88649, elliptic 3.88649
saddle at L = 8 delta: numerical 3.99461, elliptic 3.99461
field h = 0.1: end 3.0673, interior 6.1347
EXAMPLE INPUTS (rough typical values)
radius: 2.0 nm; length: 100 nm
exchange stiffness A: 20 pJ/m
crystal anisotropy: 0.45 MJ/m^3
magnetization Ms: 1.40 MA/m
temperature: 300 K; attempt rate: 1 GHz
EXAMPLE RESULTS (shape anisotropy treated as local)
cross-section S: 12.57 nm^2
shape anisotropy: 0.616 MJ/m^3
total anisotropy K: 1.066 MJ/m^3
wall parameter delta: 4.33 nm
shortest length for the wall saddle: 13.6 nm
length ratio L/delta: 23.1
sqrt(AK): 4.617 mJ/m^2
end barrier: 2.321 e-19 J = 1.448 eV
interior pair barrier: 2.897 eV
relative finite-length lowering: 3.8e-10
thermal energy kT: 25.85 meV
end barrier / kT: 56.0
interior barrier / kT: 112.1
Boltzmann factor ratio interior/end: 4.6e-25
rough retention time: 6.8e+07 years
NEGLECTED EFFECTS
exchange length: 4.03 nm
non-local wall magnetostatics: +0.0986 eV
net change in wall and end charge interactions: -0.0116 eV
barrier with these two: 1.535 eV = 59.4 kT
stray field: 10 mT, h = 0.00657
barrier change by opposing stray field, local shape term: -0.0352 eV
mid-wire mean-square tilt per component, section-uniform modes: 0.0178 rad^2
barrier change if A and K are 10 % lower: -0.145 eV = -5.6 kT
precession quantum in the well over two pi k: 0.33 K
all tests passed
```
